\section*{Nitrogen pressure and the vacancy formation energy in GaN}

\section*{Problem}

Gallium nitride is held at $1000\,\mathrm{K}$ in nitrogen gas, and its nitrogen sites can exchange atoms with the gas. The $\mathrm{N_2}$ pressure is lowered from $p_1=10^{5}$ to $p_2=10^{-3}$ Torr, that is, by eight decades, at constant temperature.

(a) By how much does the formation energy of a nitrogen vacancy fall if the gas is ideal and the Fermi level is held fixed by doping?

(b) How does the answer change if the vacancies themselves move the Fermi level?

(c) Does GaN remain stable down to the lower pressure, and what happens to the answer if it does not?

\section*{Solution}

\subsection*{Where the removed atom goes}

Consider a crystal with $M$ nitrogen sites, of which $n$ are vacant, joined to a gas that holds $G$ molecules when no site is vacant. Each vacancy sends one atom into the gas, and two atoms make one molecule, so the gas holds $G+n/2$ molecules. Let $w$ be the free energy needed to make one vacancy at a given site, not counting the gain of the gas. For independent vacancies the total free energy is
\begin{equation}
F(n)=nw-kT\ln\frac{M!}{n!\,(M-n)!}+F_{\rm gas}\!\left(G+\frac n2\right).
\end{equation}
The logarithm counts the ways to choose the vacant sites. For large numbers $d\ln n!/dn\simeq\ln n$, so its derivative is $\ln[(M-n)/n]$. The derivative of the gas term is $\tfrac12\mu_{\mathrm{N_2}}$, because one more vacancy adds half a molecule. At the minimum of $F$,
\begin{equation}
w+\tfrac12\mu_{\mathrm{N_2}}+kT\ln\frac{n}{M-n}=0 .
\end{equation}
Hence
\begin{equation}
\frac{n}{M-n}=e^{-E_f/kT},\qquad
E_f=w+\mu_{\rm N},\qquad
\mu_{\rm N}=\tfrac12\mu_{\mathrm{N_2}} .
\label{eq:ef}
\end{equation}
The sign of $\mu_{\rm N}$ is positive because the atom is added to the gas. A lower $\mu_{\rm N}$ makes the gas a more favourable destination and the vacancy cheaper.

A vacancy of charge $qe$, with $e$ the elementary charge, has also given $q$ electrons to the crystal's electron reservoir. This adds $qE_F$ to $w$, where $E_F$ is the Fermi level measured from the valence-band edge. We write
\begin{equation}
E_f=w_0+\mu_{\rm N}+qE_F ,
\label{eq:charged}
\end{equation}
where $w_0$ contains the defect energy and the valence-edge reference. It depends on the charge state and on temperature. Its direct dependence on pressure is neglected for now.

\subsection*{The chemical potential of the gas}

Let $z(T)$ be the partition function of one molecule per unit volume. It contains translation, rotation and vibration. For $N$ molecules in a volume $V$ the ideal-gas partition function is $(Vz)^N/N!$, so
\begin{equation}
F_{\rm gas}=-kT\left[N\ln(Vz)-\ln N!\right].
\end{equation}
Adding one molecule at fixed volume changes this by
\begin{align}
\mu_{\mathrm{N_2}}&=F_{\rm gas}(N+1)-F_{\rm gas}(N)\nonumber\\
&=-kT\left[\ln(Vz)-\ln(N+1)\right]\simeq kT\ln\frac{N}{Vz},
\end{align}
since $(N+1)!/N!=N+1$ and $N$ is large. The pressure is $p=-\partial F_{\rm gas}/\partial V=NkT/V$. Replacing $N/V$ by $p/kT$ gives
\begin{equation}
\mu_{\rm N}(T,p)=\frac{kT}{2}\ln\frac{p}{kT\,z(T)} .
\label{eq:mu}
\end{equation}
Rotation and vibration affect the value of $\mu_{\rm N}$ through $z(T)$, but not its change with pressure at fixed temperature.

\subsection*{(a) Fixed Fermi level}

Subtract the formation energies at the two pressures. With $T$, $q$ and $E_F$ fixed, $w_0$, $qE_F$ and $z(T)$ cancel, and
\begin{equation}
D\equiv E_f(p_1)-E_f(p_2)=\frac{kT}{2}\ln\frac{p_1}{p_2}.
\label{eq:D}
\end{equation}
No defect energy is needed. At $1000\,\mathrm{K}$, $kT=0.08617\,\mathrm{eV}$, and $\ln10^8=18.4207$. Therefore
\begin{equation}
D=\tfrac12(0.08617\,\mathrm{eV})(18.4207)=0.794\,\mathrm{eV},
\end{equation}
or $0.0292$ hartree. Each decade contributes $0.099\,\mathrm{eV}$. Measured from half the ground-state energy of an $\mathrm{N_2}$ molecule, $\mu_{\rm N}$ goes from $-0.815$ to $-1.609\,\mathrm{eV}$, which is the same change.

By Eq.~(\ref{eq:ef}), the ratio of vacant to occupied sites rises by
\begin{equation}
e^{D/kT}=\left(\frac{p_1}{p_2}\right)^{1/2}=10^4 .
\end{equation}
When vacancies are dilute, their concentration rises by the same factor. The square root records that two vacancies are made for each molecule released.

\subsection*{(b) A Fermi level that moves}

If $E_F$ changes from $E_{F1}$ to $E_{F2}$, Eq.~(\ref{eq:charged}) gives
\begin{equation}
E_f(p_1)-E_f(p_2)=D-q(E_{F2}-E_{F1}).
\label{eq:fermi}
\end{equation}
As an example, take singly positive vacancies, $q=1$. Let $N_s$ be the density of nitrogen sites, $N_c$ the effective density of conduction states, $E_g$ the band gap, and $A=w_0+\mu_{\rm N}$. For dilute vacancies and non-degenerate electrons,
\begin{equation}
[V^+]=N_s e^{-(A+E_F)/kT},\qquad
n_e=N_c e^{-(E_g-E_F)/kT}.
\end{equation}
Suppose that vacancies are the main source of electrons, so that charge neutrality reads $[V^+]=n_e$. Then $[V^+]^2=[V^+]\,n_e$, and the Fermi level cancels in the product:
\begin{equation}
[V^+]=\sqrt{N_sN_c}\;e^{-(A+E_g)/2kT}.
\end{equation}
Lowering the pressure lowers $A$ by $D$. The concentration rises by $e^{D/2kT}=(p_1/p_2)^{1/4}=100$, and the formation energy falls by $D/2=0.397\,\mathrm{eV}$. The other half of $D$ is spent on raising the Fermi level, which makes a positive vacancy more expensive.

Rough parameters show how close a crystal comes to each of these two results. Take $E_g=3.0\,\mathrm{eV}$ for the hot crystal, electron and hole masses of $0.2$ and $1.5$ electron masses, and $N_s=4.4\times10^{22}\,\mathrm{cm^{-3}}$. The electron mass gives $N_c=1.37\times10^{19}\,\mathrm{cm^{-3}}$. Let $A=1.2\,\mathrm{eV}$ at the upper pressure; this is a model input, not a computed defect energy. Neutrality is now solved with holes and fully ionized donors included.

With $10^{17}$ donors per $\mathrm{cm^3}$, $E_F$ stays at $2.576\,\mathrm{eV}$ and $E_f$ falls from $3.776$ to $2.983\,\mathrm{eV}$. The vacancy density rises from $4.1\times10^3$ to $4.1\times10^7\,\mathrm{cm^{-3}}$, still far below the doping, so the answer to (a) holds.

Without donors, $E_F$ rises from $1.630$ to $1.668\,\mathrm{eV}$ and the fall is $0.756\,\mathrm{eV}$. At the upper pressure the expression for $n_e$ gives about $1.7\times10^{12}$ electrons per $\mathrm{cm^3}$, against $2.4\times10^8$ vacancies. At the lower pressure there are $1.55\times10^{12}$ vacancies per $\mathrm{cm^3}$. They have become comparable with the thermally generated carriers and begin to control neutrality. This result depends strongly on the input $A$: the fall is $0.58\,\mathrm{eV}$ for $A=0.8\,\mathrm{eV}$ and $0.42\,\mathrm{eV}$ for $A=0.4\,\mathrm{eV}$.

Doping does not guarantee a fixed Fermi level. Replace the donors by $10^{17}$ fully ionized acceptors per $\mathrm{cm^3}$. The hole mass gives an effective density of valence states $N_v=2.8\times10^{20}\,\mathrm{cm^{-3}}$. At the upper pressure vacancies are few, so holes balance the acceptors and $E_F=kT\ln(N_v/10^{17}\,\mathrm{cm^{-3}})=0.684\,\mathrm{eV}$. At the lower pressure $A=1.2-0.794=0.406\,\mathrm{eV}$. If $E_F$ stayed at $0.684\,\mathrm{eV}$, the same model would give
\begin{equation}
[V^+]=4.4\times10^{22}\,e^{-1.090/0.08617}\,\mathrm{cm^{-3}}
\approx1.4\times10^{17}\,\mathrm{cm^{-3}} .
\end{equation}
The vacancies alone would then carry more charge than the acceptors can balance, so the Fermi level has to rise. Solving neutrality gives $E_F=0.760\,\mathrm{eV}$ and a fall of $0.718\,\mathrm{eV}$. The fall can be much smaller still. For $A$ between about $0.2$ and $-0.5\,\mathrm{eV}$ the vacancies balance the acceptors at both pressures, their density stays near $10^{17}\,\mathrm{cm^{-3}}$ and $E_f$ falls by about $0.01\,\mathrm{eV}$ or less. For still lower $A$, electrons take over neutrality at the lower pressure and the fall grows again, to $0.17\,\mathrm{eV}$ at $A=-1\,\mathrm{eV}$.

\subsection*{(c) The stability of the crystal}

GaN can decompose into liquid gallium and half a molecule of nitrogen. Let this cost a free energy $g$ per formula unit when the gas is at $1$ bar:
\begin{equation}
g=\mu_{\rm Ga}+\mu_{\rm N}(1\,\mathrm{bar})-\mu_{\rm GaN}.
\end{equation}
At the coexistence pressure $p_{\rm eq}$ the cost vanishes, so $\mu_{\rm GaN}=\mu_{\rm Ga}+\mu_{\rm N}(p_{\rm eq})$. If the small effect of pressure on the condensed phases is neglected, subtraction gives
\begin{equation}
\mu_{\rm N}(p_{\rm eq})-\mu_{\rm N}(1\,\mathrm{bar})=-g .
\end{equation}
By Eq.~(\ref{eq:mu}) the left side is $(kT/2)\ln(p_{\rm eq}/1\,\mathrm{bar})$, and hence
\begin{equation}
p_{\rm eq}=(1\,\mathrm{bar})\,e^{-2g/kT}.
\end{equation}
Below $p_{\rm eq}$, GaN in equilibrium with liquid gallium no longer follows the gas. Its nitrogen chemical potential stays at the coexistence value, and at fixed Fermi level the fall is limited to $(kT/2)\ln(p_1/p_{\rm eq})$. This is not a lasting state if the gas is held below $p_{\rm eq}$: the crystal then keeps losing nitrogen and turning into liquid gallium.

Because $kT$ is small, $p_{\rm eq}$ is very sensitive to $g$: an extra $0.1\,\mathrm{eV}$ lowers it about tenfold. An assumed bracket of $0$ to $0.5\,\mathrm{eV}$ gives coexistence pressures from $750$ down to $0.0068$ Torr and limits the fall to between $0.21$ and $0.71\,\mathrm{eV}$. Stability at $10^{-3}$ Torr would require
\begin{equation}
g>\frac{kT}{2}\ln\frac{750}{10^{-3}}\approx0.58\,\mathrm{eV},
\end{equation}
which lies outside the bracket, but only by $0.08\,\mathrm{eV}$, or $8\,\mathrm{kJ/mol}$. The margin is thin: with a standard entropy of $36\,\mathrm{J/(mol\,K)}$ for GaN, formation enthalpies of $-110$, $-157$ and $-169\,\mathrm{kJ/mol}$ give $g$ of about $-0.03$, $0.46$ and $0.59\,\mathrm{eV}$, so the verdict on stability is only as good as the enthalpy adopted. Within it, the full $0.79\,\mathrm{eV}$ therefore describes metastable GaN: nitrogen still exchanges with the gas, but liquid gallium has not formed.

\subsection*{Comparison of cases}

All rows have $T=1000\,\mathrm{K}$ and the same change of gas pressure. The last two hold $E_F$ fixed. The first two use $A=1.2\,\mathrm{eV}$ at the upper pressure; the third is a limit, reached without donors when $A$ lies between about $0$ and $-1\,\mathrm{eV}$; for much lower $A$ the electrons become degenerate and the limit no longer holds. The final column is the factor by which the concentration of singly positive vacancies rises. Neutral vacancies are left out. Near $A=-1\,\mathrm{eV}$ the Fermi level at the lower pressure is only $0.25\,\mathrm{eV}$ below the conduction edge, and a donor level of about that depth would make neutral vacancies the majority and raise the total by nearly $300$ rather than $100$.

\begin{center}
\begin{tabular}{lcc}
\hline
Case & Fall of $E_f$ (eV) & Factor\\
\hline
Donor-doped, no liquid Ga & 0.794 & $1.0\times10^4$\\
Undoped, no liquid Ga & 0.756 & $6.5\times10^3$\\
Vacancies supply the electrons & 0.397 & $1.0\times10^2$\\
Liquid Ga, $g=0$ & 0.211 & 12\\
Liquid Ga, $g=0.5\,\mathrm{eV}$ & 0.711 & $3.8\times10^3$\\
\hline
\end{tabular}
\end{center}

\subsection*{Smaller corrections}

The upper pressure is about $133$ bar, so the ideal-gas assumption needs an estimate. To leading order the volume per molecule is $kT/p+B$, where $B$ is the second virial coefficient. At fixed temperature $d\mu_{\mathrm{N_2}}$ equals this volume times $dp$, so the extra fall is $B(p_1-p_2)/2$. A Lennard-Jones potential with rough parameters, a depth of $95\,\mathrm{K}$ times $k$ and a diameter of $0.37\,\mathrm{nm}$, gives $B=0.050\,\mathrm{nm^3}$; other parameter sets for $\mathrm{N_2}$ give $0.048$ to $0.058\,\mathrm{nm^3}$. The fall increases by about $2\,\mathrm{meV}$, although the gas volume at the upper pressure differs from the ideal one by about $5\%$.

Pressure also does work on the solid. If making a vacancy changed the crystal volume by one formula volume, roughly $0.023\,\mathrm{nm^3}$, the effect would be $1.9\,\mathrm{meV}$; its sign is that of the actual volume change. Dissociation is negligible: with a rough binding energy of $9.8\,\mathrm{eV}$, the equilibrium ratio of N to $\mathrm{N_2}$ pressures at $10^{-3}$ Torr is $2\times10^{-19}$; a binding energy of $9.76\,\mathrm{eV}$ raises it to $2.6\times10^{-19}$.

An error of $10\,\mathrm{K}$ in the common temperature changes $D$ by $7.9\,\mathrm{meV}$, or $1\%$. If the two states have different temperatures, $z(T)$ and $w_0$ no longer cancel and Eq.~(\ref{eq:D}) does not apply.

\subsection*{Relation to real GaN devices}

The gap, masses and site density are rough values for GaN. The doping suits a moderately doped n-type layer and is high for the drift layer of a vertical power device. Reducing it to $10^{16}\,\mathrm{cm^{-3}}$ would raise the model's vacancy density about tenfold, at $A=1.2\,\mathrm{eV}$ still far too little to move the Fermi level. The model keeps only the singly positive charge state; in acceptor-doped GaN, where the Fermi level is low, a triply positive state may also matter, and it would change the numbers of that example markedly if it were the favoured state at Fermi levels near $0.7\,\mathrm{eV}$. Nominally undoped GaN usually contains residual donors. With only $10^{15}\,\mathrm{cm^{-3}}$ of them and $A=1.2\,\mathrm{eV}$ the model again gives a fixed Fermi level and the full fall of $0.794\,\mathrm{eV}$, so the undoped row of the table describes an ideal crystal without donors. For cheaper vacancies such a low doping is not enough: the fall is $0.790\,\mathrm{eV}$ for $A=0.4\,\mathrm{eV}$ and $0.71\,\mathrm{eV}$ for $A=0$. The pressure range is chosen to show the effect. If a layer is grown from ammonia, $\mu_{\rm N}$ cannot be found from the $\mathrm{N_2}$ pressure alone unless ammonia, hydrogen and nitrogen are in equilibrium. A finished device breaks a more basic assumption, since its nitrogen sites need not exchange atoms with the surroundings. If the vacancies are frozen in, a change of outside pressure leaves their number unchanged, instead of raising it by $10^4$. The full fall $D$ therefore applies to growth or annealing only if nitrogen exchange with $\mathrm{N_2}$ gas of known pressure is fast enough, liquid gallium is absent and, for a charged vacancy, the Fermi level stays fixed.

\section*{Computed values}
\begin{verbatim}
temperature: 1000 K
upper N2 pressure: 1e+05 Torr
lower N2 pressure: 0.001 Torr
thermal energy kT: 0.08617 eV
ln(p_high/p_low): 18.4207
fall D, formula: 0.7937 eV
fall D, formula: 0.02917 hartree
fall per pressure decade: 0.0992 eV
fall from box levels: 0.7938 eV
fall from lattice plus gas: 0.7937 eV
vacancy odds ratio, lattice plus gas: 10000
mu_N at upper pressure (from half N2 ground state): -0.815 eV
mu_N at lower pressure (same zero): -1.609 eV
-- Fermi level; rough GaN model inputs --
band gap when hot: 3 eV
electron mass: 0.2 electron masses
hole mass: 1.5 electron masses
N site density: 4.4e+22 cm^-3
donor doping: 1e+17 cm^-3
V_N(+) cost at valence edge, upper pressure: 1.2 eV
conduction-band density Nc: 1.37e+19 cm^-3
doped, upper p: E_F 2.576 eV, E_f 3.776 eV, [V+] 4.09e+03 cm^-3
doped, lower p: E_F 2.576 eV, E_f 2.983 eV, [V+] 4.09e+07 cm^-3
undoped, upper p: E_F 1.630 eV, E_f 2.830 eV, [V+] 2.40e+08 cm^-3
undoped, lower p: E_F 1.668 eV, E_f 2.074 eV, [V+] 1.55e+12 cm^-3
fall, doped: 0.7937 eV
fall, undoped: 0.7559 eV
fall, vacancy-dominated limit: 0.3968 eV
-- liquid Ga limit; g is a rough bracket --
g 0.0 eV: coexistence 7.5e+02 Torr, fall with liquid Ga 0.211 eV
g 0.5 eV: coexistence 0.0068 Torr, fall with liquid Ga 0.711 eV
-- other neglected effects --
rough Lennard-Jones depth / k: 95 K
rough Lennard-Jones diameter: 0.37 nm
second virial coefficient: 0.050 nm^3
relative non-ideality at upper pressure: 0.048
extra fall from non-ideal gas: 2.07 meV
rough GaN formula volume: 0.023 nm^3
scale of solid p-V work: 1.91 meV
rough N2 binding energy: 9.8 eV
N/N2 pressure ratio at lower pressure: 2.0e-19
change of D for 10 K error in common T: 7.94 meV
\end{verbatim}
